# How interstitial supersaturation controls dopant activation through clustering: a program that tests the result

```python
# Result under test: active dopant concentration against interstitial
# supersaturation S when neutral clusters of n acceptors and m interstitials
# are in local equilibrium:
#   C_nm = theta N (C_A/N)^n (p/n_i)^n S^m exp(-G/kT)
#   C_T  = C_A + sum n C_nm
#   dlnC_A/dlnS = -sum n m C_nm / (C_A + sum n^2 (1+g) C_nm)
# C_A: isolated ionized acceptors, C_T: all acceptors, N: site density,
# p: holes, n_i: intrinsic carriers, theta: configurations per site,
# G: formation free energy at p = n_i, g = dln p/dln C_A.
# Concentrations are in cm^-3; a cluster is the tuple (n, m, G/kT).
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.optimize import brentq, minimize
from scipy.special import gammaln

THETA = 4.0
SITES = 5e22


def holes(active, ni):
    return active / 2 + np.hypot(active / 2, ni)


def cluster_conc(active, S, cluster, ni):
    n, m, g_red = cluster
    return (THETA * SITES * (active / SITES)**n
            * (holes(active, ni) / ni)**n * S**m * np.exp(-g_red))


def solve_active(total, S, clusters, ni):
    def balance(u):
        a = np.exp(u)
        bound = sum(c[0] * cluster_conc(a, S, c, ni) for c in clusters)
        return np.log((a + bound) / total)
    top = np.log(total)
    return np.exp(brentq(balance, top - 60, top + 0.01, xtol=1e-13))


def slope_formula(active, S, clusters, ni):
    g = active / np.sqrt(active**2 + 4 * ni**2)
    num, den = 0.0, active
    for c in clusters:
        conc = cluster_conc(active, S, c, ni)
        num += c[0] * c[1] * conc
        den += c[0]**2 * (1 + g) * conc
    return -num / den


def slope_numeric(total, S, clusters, ni, h=1e-3):
    up = solve_active(total, S * np.exp(h), clusters, ni)
    down = solve_active(total, S * np.exp(-h), clusters, ni)
    return np.log(up / down) / (2 * h)


# Test: mass action against an explicit sum over all cluster numbers in a
# closed finite system (fixed dopants and interstitials, no charge effects).
def counted_ratio(n, m, g_red):
    M, dopants, inters, f_int = 1e9, 100000, 60000, 12.0
    k = np.arange(min(dopants // n, inters // m) + 1, dtype=float)
    single, free = dopants - n * k, inters - m * k
    logw = (-gammaln(k + 1) - gammaln(single + 1)
            - gammaln(M - k - single + 1) + k * (np.log(THETA) - g_red)
            - gammaln(free + 1) - gammaln(M - free + 1) - free * f_int)
    w = np.exp(logw - logw.max())
    w /= w.sum()
    S = (w @ free) / (M * np.exp(-f_int))
    law = THETA * M * ((w @ single) / M)**n * S**m * np.exp(-g_red)
    return (w @ k) / law


count_31 = counted_ratio(3, 1, -14.0)
count_22 = counted_ratio(2, 2, -2.5)
# Finite densities of order 1e-4 and finite numbers leave small corrections.
assert abs(count_31 - 1) < 3e-3 and abs(count_22 - 1) < 3e-3


# Test: direct minimization of the free energy of dopants, clusters and
# carriers, with neutrality and dopant conservation as the only constraints.
def minimized_active(total, S, clusters, ni):
    unit = 1e18
    N, nu, tot = SITES / unit, ni / unit, total / unit

    def free_energy(x):
        conc, elec = np.exp(x[:-1]), np.exp(x[-1])
        a = tot - sum(c[0] * v for c, v in zip(clusters, conc))
        if a <= 0:
            return 1e6
        p = a + elec
        f = a * (np.log(a / N) - 1)
        f += p * (np.log(p / nu) - 1) + elec * (np.log(elec / nu) - 1)
        for (n, m, g_red), v in zip(clusters, conc):
            f += v * (np.log(v / (THETA * N)) - 1 + g_red - m * np.log(S))
        return f

    start = np.log(np.full(len(clusters) + 1, 0.3))
    for _ in range(3):
        res = minimize(free_energy, start, method="Nelder-Mead",
                       options=dict(xatol=1e-8, fatol=1e-13,
                                    maxiter=4000, maxfev=8000))
        start = res.x
    conc = np.exp(res.x[:-1])
    return unit * (tot - sum(c[0] * v for c, v in zip(clusters, conc)))


test_set = [(3, 1, -12.0), (2, 2, 0.0)]
t_total, t_ni, t_S, h = 4e18, 1e18, 20.0, 0.05
min_active = minimized_active(t_total, t_S, test_set, t_ni)
law_active = solve_active(t_total, t_S, test_set, t_ni)
assert abs(min_active / law_active - 1) < 1e-4
min_slope = np.log(
    minimized_active(t_total, t_S * np.exp(h), test_set, t_ni)
    / minimized_active(t_total, t_S * np.exp(-h), test_set, t_ni)) / (2 * h)
law_slope = slope_formula(law_active, t_S, test_set, t_ni)
assert abs(min_slope - law_slope) < 2e-3

# Worked example: round model parameters.
T, ni, total = 1100.0, 3e17, 2e19
kT = k_B * T / q_e
G31, G22 = 0.15, 1.30
one = [(3, 1, G31 / kT)]
two = one + [(2, 2, G22 / kT)]
S_list = [1.0, 1e1, 1e2, 1e3, 1e4, 1e5, 1e6]

for clusters in (one, two):
    for S in S_list:
        a = solve_active(total, S, clusters, ni)
        assert abs(slope_formula(a, S, clusters, ni)
                   - slope_numeric(total, S, clusters, ni)) < 1e-5


# Limiting laws for one strongly populated cluster.
def limit_active(total, S, cluster, ni, self_doped):
    n, m, g_red = cluster
    base = total * SITES**(n - 1) * np.exp(g_red) / (n * THETA * S**m)
    return (base * ni**n)**(1 / (2 * n)) if self_doped else base**(1 / n)


ext_S, ext_ni = 1e3, 1e12        # C_A far above n_i
ext_slope = slope_numeric(total, ext_S, one, ext_ni)
assert abs(ext_slope + 1 / 6) < 1e-3
assert abs(limit_active(total, ext_S, one[0], ext_ni, True)
           / solve_active(total, ext_S, one, ext_ni) - 1) < 2e-3
int_S, int_ni = 1e18, 1e24       # C_A far below n_i, so p = n_i
int_slope = slope_numeric(total, int_S, one, int_ni)
assert abs(int_slope + 1 / 3) < 1e-3
assert abs(limit_active(total, int_S, one[0], int_ni, False)
           / solve_active(total, int_S, one, int_ni) - 1) < 2e-3

# Largest m/n governs the limit of very large S.
far_S = 1e10
far_slope = slope_numeric(total, far_S, two, ni)
assert abs(far_slope + max(c[1] / c[0] for c in two)) < 1e-3

# A vacancy-type cluster (m = -1) must reverse the sign of the response.
vac = [(3, -1, G31 / kT - 5.0)]
vac_slope = slope_numeric(total, 1.0, vac, ni)
vac_active = solve_active(total, 1.0, vac, ni)
assert vac_slope > 0.01
assert abs(vac_slope - slope_formula(vac_active, 1.0, vac, ni)) < 1e-5

# Supersaturation at which half the dopants are active, one cluster (m = 1).
half = total / 2
S_half = half / (3 * cluster_conc(half, 1.0, one[0], ni))
assert abs(solve_active(total, S_half, one, ni) / half - 1) < 1e-8

print(f"T = {T:.0f} K, kT = {kT:.5f} eV")
print(f"N = {SITES:.1e} cm^-3, theta = {THETA:.0f}")
print(f"n_i = {ni:.1e} cm^-3, C_T = {total:.1e} cm^-3")
print(f"G(3,1) = {G31:.2f} eV, G(2,2) = {G22:.2f} eV")
print("Only (3,1): S, C_A [cm^-3], C_A/C_T, local exponent")
for S in S_list:
    a = solve_active(total, S, one, ni)
    print(f"  {S:.0e}  {a:.4e}  {a/total:.4f}"
          f"  {slope_formula(a, S, one, ni):.4f}")
S = 1e3
a = solve_active(total, S, one, ni)
p = holes(a, ni)
c31 = cluster_conc(a, S, one[0], ni)
print("Factors for only (3,1) at S = 1000:")
print(f"  p = {p:.4e} cm^-3, g = {a/np.sqrt(a*a+4*ni*ni):.5f}")
print(f"  (C_A/N)^3 = {(a/SITES)**3:.4e}")
print(f"  (p/n_i)^3 = {(p/ni)**3:.4e}")
print(f"  exp(-G/kT) = {np.exp(-G31/kT):.5f}")
print(f"  C_31 = {c31:.4e} cm^-3, 3 C_31 = {3*c31:.4e} cm^-3")
print(f"  C_A + 3 C_31 = {a+3*c31:.4e} cm^-3")
print(f"Half activation, only (3,1): S = {S_half:.2f}")
lim = limit_active(total, 1e6, one[0], ni, True)
print(f"Self-doped limit law at S = 1e6: C_A = {lim:.4e} cm^-3")
print("Both clusters: S, C_A, 3 C_31, 2 C_22 [cm^-3], exponent")
for S in S_list:
    a = solve_active(total, S, two, ni)
    b31 = 3 * cluster_conc(a, S, two[0], ni)
    b22 = 2 * cluster_conc(a, S, two[1], ni)
    print(f"  {S:.0e}  {a:.4e}  {b31:.3e}  {b22:.3e}"
          f"  {slope_formula(a, S, two, ni):.4f}")
print(f"Counted/mass-action cluster number (3,1): {count_31:.5f}")
print(f"Counted/mass-action cluster number (2,2): {count_22:.5f}")
print(f"Test case C_A, minimized: {min_active:.5e} cm^-3")
print(f"Test case C_A, mass action: {law_active:.5e} cm^-3")
print(f"Test case exponent, minimized: {min_slope:.4f}")
print(f"Test case exponent, formula: {law_slope:.4f}")
print(f"Exponent, (3,1), C_A far above n_i: {ext_slope:.5f}")
print(f"Exponent, (3,1), p = n_i: {int_slope:.5f}")
print(f"Exponent, both clusters, S = {far_S:.0e}: {far_slope:.5f}")
print(f"Exponent, vacancy-type (3,-1), S = 1: {vac_slope:.4f}")
print("verified")
```

Running it gives:

```
T = 1100 K, kT = 0.09479 eV
N = 5.0e+22 cm^-3, theta = 4
n_i = 3.0e+17 cm^-3, C_T = 2.0e+19 cm^-3
G(3,1) = 0.15 eV, G(2,2) = 1.30 eV
Only (3,1): S, C_A [cm^-3], C_A/C_T, local exponent
  1e+00  1.8523e+19  0.9262  -0.0539
  1e+01  1.5303e+19  0.7652  -0.1080
  1e+02  1.1506e+19  0.5753  -0.1360
  1e+03  8.2698e+18  0.4135  -0.1493
  1e+04  5.8117e+18  0.2906  -0.1564
  1e+05  4.0325e+18  0.2016  -0.1608
  1e+06  2.7739e+18  0.1387  -0.1641
Factors for only (3,1) at S = 1000:
  p = 8.2806e+18 cm^-3, g = 0.99738
  (C_A/N)^3 = 4.5245e-12
  (p/n_i)^3 = 2.1029e+04
  exp(-G/kT) = 0.20547
  C_31 = 3.9101e+18 cm^-3, 3 C_31 = 1.1730e+19 cm^-3
  C_A + 3 C_31 = 2.0000e+19 cm^-3
Half activation, only (3,1): S = 273.02
Self-doped limit law at S = 1e6: C_A = 2.8602e+18 cm^-3
Both clusters: S, C_A, 3 C_31, 2 C_22 [cm^-3], exponent
  1e+00  1.8523e+19  1.477e+18  2.317e+14  -0.0539
  1e+01  1.5299e+19  4.690e+18  1.078e+16  -0.1084
  1e+02  1.1443e+19  8.219e+18  3.377e+17  -0.1433
  1e+03  7.4709e+18  6.382e+18  6.147e+18  -0.2658
  1e+04  3.0205e+18  2.856e+17  1.669e+19  -0.4753
  1e+05  9.4953e+17  3.481e+15  1.905e+19  -0.5346
  1e+06  2.2985e+17  3.681e+13  1.977e+19  -0.7334
Counted/mass-action cluster number (3,1): 1.00020
Counted/mass-action cluster number (2,2): 1.00016
Test case C_A, minimized: 1.82082e+18 cm^-3
Test case C_A, mass action: 1.82082e+18 cm^-3
Test case exponent, minimized: -0.2985
Test case exponent, formula: -0.2985
Exponent, (3,1), C_A far above n_i: -0.16664
Exponent, (3,1), p = n_i: -0.33332
Exponent, both clusters, S = 1e+10: -0.99994
Exponent, vacancy-type (3,-1), S = 1: 0.1390
verified
```
